# Height of the First Favourable Dislocation in a Linearly Graded Film

A coherent film of thickness $h$ lies on a thick substrate, and its misfit rises linearly from zero at the interface, $f(z)=gz$ with $g>0$ and $z$ the height above the interface. The first dislocation whose relieved misfit work pays for its line energy lies not at the interface but at the height

$$
z_c=\frac{L^2}{d_c}>0,\qquad d_c=L\sqrt{-W_{-1}\!\left(-\frac{e^2b^2}{\alpha^2L^2}\right)},\qquad h_c=d_c+z_c .
$$

Here $d_c$ is its depth below the free surface, $h_c$ the film thickness at which it first becomes favourable, $b$ the length of the Burgers vector, $\alpha$ the core parameter and $W_{-1}$ the lower real branch of the Lambert function. The length $L$ compares line energy with misfit gradient:

$$
L^2=\frac{\lambda}{g},\qquad \lambda=\frac{A}{Mb_p},\qquad M=\frac{2\mu(1+\nu)}{1-\nu},\qquad A=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)} ,
$$

where $\mu$ is the shear modulus, $\nu$ Poisson's ratio, $\beta$ the angle between line and Burgers vector, and $b_p$ the edge component parallel to the interface.

The model is linear isotropic elasticity with the same constants in film and substrate, and one straight, isolated dislocation parallel to a flat free surface. Its depth is $d=h-z$. Because the logarithmic line energy loses its meaning within a core width of the surface, only depths $d\ge b$ are admitted. The result also requires $L>e^{3/2}b/\alpha$, a critical depth $d_c>b$ (automatic for $\alpha\le e^{3/2}\approx4.5$, since $d_c>L$) and a negative gain at $d=b$ when $h=h_c$.

The two energies follow from the stress field of the dislocation. Let $y$ be depth below the surface, $x$ the in-plane coordinate normal to the line and $s$ the coordinate along it. The line is at $(0,d)$, and $r_1^2=x^2+(y-d)^2$, $r_2^2=x^2+(y+d)^2$. With $\sigma_{xx}=\partial_y^2\psi$, $\sigma_{yy}=\partial_x^2\psi$ and $\sigma_{xy}=-\partial_x\partial_y\psi$, the stress functions of the in-plane edge part $b_p$ and the vertical edge part $b_v$ are

$$
\psi_p=D_p\left[-(y-d)\ln\frac{r_1}{r_2}+\frac{2dy(y+d)}{r_2^2}\right],\qquad
\psi_v=D_v\left[x\ln\frac{r_1}{r_2}+\frac{2dxy}{r_2^2}\right],
$$

with $D_{p,v}=\mu b_{p,v}/[2\pi(1-\nu)]$. The $\ln r_1$ terms are the fields of edge dislocations in an infinite body; the others are regular inside the material and leave the Burgers vector unchanged. Every term is a harmonic function times a constant or a linear coordinate function, so both functions are biharmonic. At $y=0$ we have $r_1=r_2$, hence $\psi=0$. There $\partial_y\ln(r_1/r_2)=-2d/(x^2+d^2)$, so the two contributions to $\partial_y\psi$ cancel in each case. Thus $\sigma_{yy}=\sigma_{xy}=0$ on the surface, as required.

The misfit is a stress-free expansion $f$ of the film in both in-plane directions. Its interaction energy with the dislocation is minus the integral of the dislocation stress times this strain. The relieved work per unit length is therefore

$$
W=\int_0^h dy\, f\int_{-\infty}^{\infty}(\sigma_{xx}+\sigma_{ss})\,dx .
$$

Plane strain gives $\sigma_{ss}=\nu(\sigma_{xx}+\sigma_{yy})$, and $\int\sigma_{yy}\,dx=[\partial_x\psi]_{-\infty}^{\infty}=0$. The vertical edge part has $\sigma_{xx}$ odd in $x$ and the screw part has no normal stress, so only $\psi_p$ contributes. Its second derivative is

$$
\frac{\sigma_{xx}}{D_p}=-2\,\partial_y\ln\frac{r_1}{r_2}-(y-d)\,\partial_y^2\ln\frac{r_1}{r_2}+2d\,\partial_y^2\!\left[y\,\frac{y+d}{r_2^2}\right].
$$

For a harmonic function $\partial_y^2=-\partial_x^2$, whose integral over $x$ vanishes here because the $x$-derivative vanishes at both ends. This removes the second term. In the third, put $H=(y+d)/r_2^2=\partial_y\ln r_2$; then $\partial_y^2(yH)=2\partial_yH+y\,\partial_y^2H$, and both pieces integrate to zero for the same reason. In the first term, $\int\partial_y\ln r_1\,dx=\pi\,\mathrm{sgn}(y-d)$ and $\int\partial_y\ln r_2\,dx=\pi$. Hence

$$
\int\sigma_{xx}\,dx=2\pi D_p\,[1-\mathrm{sgn}(y-d)]=
\begin{cases}2\mu b_p/(1-\nu), & y<d,\\ 0,& y>d.\end{cases}
$$

The dislocation acts on the misfit above it and not on the misfit below. The sign of $b_p$ has been chosen so that it stretches a compressed film; for a film under tension the Burgers vector is reversed. Multiplication by $(1+\nu)f$ and integration give, for a line in the film,

$$
W=Mb_p\int_z^h gz'\,dz'=\frac{Mb_pg}{2}(h^2-z^2).
$$

For a line in the substrate, $z<0$, all the misfit lies above it and $W=Mb_pgh^2/2$, independent of $z$.

The line energy is half the work of the dislocation stress on a cut from the surface to a small radius $r_0$ around the line. Take the cut $x=0$, $0<y<d-r_0$. Differentiation of $\psi_p$ for $\sigma_{xx}$, and of $\psi_v$ for $\sigma_{xy}$, gives the same function on this cut:

$$
\frac{\sigma_{xx}}{D_p}=\frac{\sigma_{xy}}{D_v}=\frac{1}{d-y}+\frac{1}{d+y}+\frac{2d}{(d+y)^2}-\frac{4d^2}{(d+y)^3}.
$$

For $r_0\ll d$ the four integrals are $\ln(d/r_0)$, $\ln2$, $1$ and $-3/2$, with sum $\ln(2d/r_0)-1/2$. The screw part $b_s=b\cos\beta$ has $\sigma_{xs}=(\mu b_s/2\pi)[1/(d-y)+1/(d+y)]$, with integral $(\mu b_s/2\pi)\ln(2d/r_0)$. Cross terms between the edge parts vanish, since on $x=0$ the first has no $\sigma_{xy}$ and the second no $\sigma_{xx}$. With $b_p^2+b_v^2=b^2\sin^2\beta$, the coefficient of $\ln d$ is

$$
\frac{\mu b^2}{4\pi}\left[\frac{\sin^2\beta}{1-\nu}+\cos^2\beta\right]=\frac{\mu b^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)}=A .
$$

All terms independent of $d$, including the core energy, are collected in $\alpha$, so that $E=A\ln(\alpha d/b)$.

The gain $G=W-E$ for a line in the film, divided by $A$, is

$$
\frac{G}{A}=\frac{h^2-z^2}{2L^2}-\ln\frac{\alpha(h-z)}{b},\qquad
\frac{1}{A}\frac{\partial G}{\partial z}=-\frac{z}{L^2}+\frac{1}{h-z}.
$$

At the interface the slope is $A/h$, which is positive. The misfit stress that pulls the line down vanishes there, while the attraction of the free surface, $A/h$, does not. A line at the interface therefore gains by moving up. In the substrate the work is constant and the line energy grows with depth, so those positions are worse still. This settles the direction of the displacement for every $g>0$.

The stationary positions satisfy $z(h-z)=L^2$, which is $z^2-hz+L^2=0$, with roots

$$
z_\pm=\frac{h\pm\sqrt{h^2-4L^2}}{2}.
$$

They exist for $h\ge2L$. The second derivative, $\partial_z^2G/A=-1/L^2+1/(h-z)^2$, is negative for $d>L$. The two roots add up to $h$, so the depth belonging to $z_-$ is $z_+$, which exceeds $L$ when $h>2L$; hence $z_-$ is the maximum. The root $z_+$ is a minimum of the gain, a barrier, and its depth below the surface equals $z_-$.

The maximum becomes favourable when $G=0$ there. Since $h-z=d$, $h+z=d+2z$ and $zd=L^2$,

$$
h^2-z^2=d(d+2z)=d^2+2L^2 ,
$$

and $G=0$ becomes

$$
\frac{d^2}{L^2}=2\left[\ln\frac{\alpha d}{b}-1\right].
$$

With $u=d^2/L^2$ the right side is $\ln[\alpha^2L^2u/(e^2b^2)]$. Exponentiation and rearrangement give $-u\,e^{-u}=-e^2b^2/(\alpha^2L^2)$, so that $-u$ is a Lambert function of the right side. The maximum needs $d>L$, that is $u>1$, which selects $W_{-1}$ and gives the stated $d_c$. Two distinct real branches exist if $e^2b^2/(\alpha^2L^2)<1/e$, or $L>e^{3/2}b/\alpha$. The same condition follows from the birth of the maximum at $h=2L$, $d=L$, where $G/A=3/2-\ln(\alpha L/b)$ must be negative if the maximum is to start out unfavourable.

No admitted position becomes favourable earlier. At fixed depth the work in the film is $Mb_pg(hd-d^2/2)$, which rises with $h$; for a line in the substrate it is $Mb_pgh^2/2$, which also rises. At $h=h_c$ the gain is zero at $d_c$ and negative at every other admitted depth, provided it is negative at $d=b$: between $b$ and $d_c$ it has no other maximum, and beyond $d_c$ it falls. For $h<h_c$ it is therefore negative throughout. Since $z_c/h_c=1/(1+u)$ and $u>1$, the first line lies in the lower half of the film.

In a thicker film a lone line that is free to glide has its best height at $z_-$. Expansion of the root for $h\gg L$ gives $z_-\approx L^2/h$, so the best height sinks towards the interface without reaching it. This does not describe a population of dislocations, which changes the misfit stress that each of them feels.

A sudden jump $f_0>0$ of misfit at the interface limits the result. The profile $f=f_0+gz=g(z+f_0/g)$ is the same linear profile with its zero moved down by $f_0/g$. With $Z=z+f_0/g$ and $H=h+f_0/g$ the work is $Mb_pg(H^2-Z^2)/2$ and the depth is $H-Z$, so the previous algebra applies unchanged:

$$
d=d_c,\qquad z=\frac{L^2}{d_c}-\frac{f_0}{g}.
$$

The line remains above the interface as long as $f_0<gL^2/d_c=\lambda/d_c$. For a larger jump the critical thickness of an interface line obeys $f_0h+gh^2/2=\lambda\ln(\alpha h/b)$. Solved for $f_0$, this relation gives an $f_0$ that decreases with $h$ when $\ln(\alpha h/b)>1$, so a jump above the limit means $h<d_c$. The relation also gives

$$
\frac{f_0h}{\lambda}-1=\ln\frac{\alpha h}{b}-1-\frac{h^2}{2L^2},
$$

which is zero at $h=d_c$ and positive below it, down to the other root of the equation for $d_c$, at core-scale $h$ when $L\gg b$. Hence $f_0>\lambda/h$: the misfit force at the interface exceeds the surface attraction, and moving up loses energy. The product $(f_0+gz)(h-z)$ is a concave parabola in $z$, so after falling below $\lambda$ it stays below, and the film contains a barrier but no second interior maximum. The line then sits at the interface, as it does in a uniform film above core-scale thickness.

For an example, take a compressed SiGe buffer on Si(001), graded at 10% Ge per µm, with 60° dislocations. Rough typical values are $\mu=68$ GPa, $\nu=0.22$, $b=0.384$ nm, $\alpha=4$ and a misfit of 0.042 for pure Ge. Then $b_p=b/2=0.192$ nm, $g=0.042\times10^{-4}=4.20\times10^{-6}$ nm$^{-1}$, $M=212.7$ GPa and $A=0.967$ nN, or 6.03 eV/nm. It follows that

$$
\lambda=\frac{0.9667}{212.7\times0.192}=0.02367\ \text{nm},\qquad
L=\sqrt{\frac{0.02367}{4.20\times10^{-6}}}\approx75.1\ \text{nm}.
$$

The least admissible $L$ is 0.43 nm, far below this. The critical depth is $d_c=280.5$ nm: the left side of its equation is $(280.5/75.07)^2=13.96$, and the right side is $2[\ln(4\times280.5/0.384)-1]=13.96$. Therefore $z_c=75.07^2/280.5=20.1$ nm and $h_c=300.6$ nm. A direct search for the largest gain over all heights, substrate included, gives the same height and thickness. The spurious gain near the surface is confined to depths below 0.097 nm, inside the excluded layer.

The composition is 0.20% Ge at the line and 3.0% at the top. The displacement is 7% of the thickness, but the energy it saves is small. At $h_c$ the best position is better than the interface by 0.20 eV/nm, about 3% of $A$, and forcing the line to the interface raises the critical thickness by only 0.7 nm. The critical thickness is thus a poor indicator of where the line lies.

Over the range computed here, steeper grading brings both lengths down. From 5% to 100% Ge per µm, with the other parameters fixed, $h_c$ falls from 435 to 87 nm and $z_c$ from 28 to 7 nm. The height falls less than in proportion to $L$, because $z_c=L/\sqrt u$ and $u$ becomes smaller as $L$ becomes smaller. At 10% per µm, doubling the thickness to 601 nm moves the best height of a lone line to 9.5 nm, close to $L^2/h=9.4$ nm.

The jump that brings the first line to the interface is $\lambda/d_c=8.4\times10^{-5}$, or 0.20% Ge. Half of it gives a height of 10.0 nm, and 1.5 times it puts the line at the interface with a critical thickness of 271 nm. A buffer whose growth starts with a composition step above about 0.2% Ge therefore loses the displacement in this model.

Real layers depart from the model in several ways. The following estimates change one input at a time. With $\alpha=1$ the height is 23 nm and the thickness 271 nm, provided the smallest admitted depth is raised from $b$ to, say, $2b$: for this $\alpha$ the logarithmic line energy vanishes at $d=b$, and the gain there would be positive at any thickness. A surface step of height $b_v$, at a rough surface energy of 1.3 J/m², changes the line energy by about $\pm0.37A$; the thickness becomes 308 nm if the step is created and 293 nm if one is removed. Cubic elasticity replaces $M$ by the biaxial modulus of a (001) film, $C_{11}+C_{12}-2C_{12}^2/C_{11}$, which is about 180 GPa; this gives 22 nm and 328 nm when $A$ is kept. The anisotropic $A$ of the 60° line in Si is about 3% lower than the isotropic one; with both changes the values are 21 nm and 324 nm. The misfit of 0.042 per unit Ge fraction assumes Vegard's law. The lattice constant of SiGe bows below it, and in the dilute range spanned by this film the slope is nearer 0.037, which gives 21 nm and 323 nm. Thermal expansion over 550 K raises the misfit by about 4% and lowers the thickness to 294 nm. The softening of the alloy with Ge content adds an upward force of a few per cent of $A/d_c$.

Of these effects, lattice friction at the stress assumed below shifts the position most. A resolved friction stress $\tau$ costs $\tau b\,d/\sin\varphi$ for a line that glides down to depth $d$ on a plane inclined at $\varphi$ to the surface. Within the film this is equivalent to lowering the misfit by $\tau b/(Mb_p\sin\varphi)$, a negative $f_0$, so the line stops higher at unchanged $d_c$. For $\tau=5$ MPa, a rough assumed value, and $\sin\varphi=\sqrt{2/3}$, the height rises from 20 to 34 nm and the thickness from 301 to 314 nm. Friction also holds a line that is already in place: at this thickness the net resolved stress is below 5 MPa at all heights between about 4.5 and 34 nm. At the interface the upward force corresponds to a resolved stress of only about 7 MPa, so a friction stress above that would keep a line there from moving up.

The criterion $G\ge0$ tells when an existing threading dislocation can lower the energy by extending a straight segment sideways at the best height. It is not a rate of nucleation. At $h_c$ a straight line brought in from the surface would have to pass a barrier of 26 eV per nm of its length, at a depth of 20 nm. A film without threading dislocations or other sources can therefore remain coherent beyond $h_c$. The numerical output lists the inputs and main values of the example.

## Computed values

```
shear modulus 68 GPa, Poisson ratio 0.22
Burgers vector 0.384 nm, in-plane edge part 0.192 nm
core parameter alpha 4.0
misfit of pure Ge 0.042, Ge gradient 1.0e-04 /nm
misfit gradient g 4.20e-06 /nm
biaxial modulus M 212.7 GPa
line coefficient A 0.9667 nN = 6.034 eV/nm
A from cut work / formula 1.000000
misfit work from fields / formula 1.000000
lambda 0.02367 nm, L 75.07 nm, least L 0.430 nm
critical depth d_c 280.49 nm
critical height z_c 20.09 nm
critical thickness h_c 300.58 nm
direct search: height 20.09 nm, thickness 300.58 nm
z_c/h_c 0.0668
Ge at line 0.201 %, at top 3.01 %
misfit at line 8.44e-05, at top 1.26e-03
thickness if forced to interface 301.25 nm
energy advantage over interface at h_c 0.201 eV/nm
barrier at h_c 26.0 eV/nm, at depth 20.09 nm
false gain only at depth below 0.0965 nm
film of 601.2 nm: best height 9.53 nm
5 % Ge/um: d 407.12, z 27.69, h 434.80 nm
10 % Ge/um: d 280.49, z 20.09, h 300.58 nm
50 % Ge/um: d 117.35, z 9.61, h 126.95 nm
100 % Ge/um: d 80.36, z 7.01, h 87.38 nm
limit of interface misfit jump 8.44e-05
half that jump: height 10.05 nm, thickness 290.53 nm
1.5 times that jump: height 0.00 nm, h 270.61 nm
uniform misfit 0.01: height 0.00 nm, h 11.28 nm
Neglected effects (rough):
alpha = 1: z 22.69 nm, h 271.04 nm
surface energy 1.3 J/m2, step energy/A 0.365
step created: z 19.55 nm, h 307.82 nm
step removed: z 20.68 nm, h 293.14 nm
cubic constants C11 166 GPa, C12 64 GPa
cubic M 180.7 GPa: z 21.67 nm, h 327.94 nm
expansion difference 3.3e-06 /K, heating 550 K
thermal misfit change 4.3 %
with it: z 19.70 nm, h 293.87 nm
modulus drop Si to Ge 20 %
modulus-gradient force / (A/d_c) 4.5 %
friction 5 MPa: z 33.80 nm, h 314.29 nm
```
